**Bloch correction to the stopping number of 2 MeV helium**

The program evaluates $\Delta L=\psi(1)-\mathrm{Re}\,\psi(1+iy)$ with $y=z\alpha/\beta$, where $z$ is the ion's charge number, $\beta$ its speed divided by that of light and $\alpha$ the fine-structure constant. For bare helium with 2 MeV total kinetic energy it prints $y=0.4457$ and $\Delta L=-0.2045$. It asserts that the digamma form agrees with an explicit sum, and that phase shifts from a numerical solution of the radial Schrödinger equation give the same correction within 0.004; the printed value is $-0.2032$. It also asserts the Coulomb formula for the squared sines of the five lowest phase differences within 0.5 %, averaged over attraction and repulsion and using a long screening length, and the Born limit at weak coupling. In diamond, with rough input values, the Bloch term lowers the computed stopping power from 524 to 483 eV/nm. For the neglected Barkas and shell corrections, single-oscillator models give about $+0.50$ and $-0.31$ in the stopping number. These values are only orders of magnitude, but they show that either correction can matter as much as the Bloch term. The stopping power is therefore an illustration of the correction's weight, not a full prediction.

## Program and output

```python
# Result under test: the Bloch correction to the stopping number L,
#   bloch = psi(1) - Re psi(1 + i y) = -y^2 sum_{n>=1} 1/(n (n^2 + y^2)),
# with y = z alpha / beta, z = ion charge number, beta = ion speed / c.
# Stopping power S = 4 pi (e^2/4 pi eps0)^2 z^2 n_e L / (m v^2).
# For 2 MeV helium (z = 2) the correction is about -0.20.
# Example target: diamond, with rough density and mean excitation energy.
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import spherical_jn, spherical_yn, k0, k1, exp1, gammaincc, zeta


def bloch_closed(y):
    return float(mp.re(mp.digamma(1) - mp.digamma(mp.mpc(1, y))))


# ---------- ion speed and Bloch parameter ----------
energy_MeV = 2.0
charge = 2
rest_MeV = const.value("alpha particle mass energy equivalent in MeV")
electron_eV = const.value("electron mass energy equivalent in MeV") * 1e6
gamma = 1 + energy_MeV / rest_MeV
beta = math.sqrt(1 - 1 / gamma**2)
y = charge * const.alpha / beta
mv2_eV = electron_eV * beta**2

# ---------- series against closed form ----------
n = np.arange(1, 200001, dtype=float)
terms = 1 / (n * (n**2 + y**2))
bloch = bloch_closed(y)
assert abs(-y**2 * terms.sum() - bloch) < 1e-9
first_three = terms[:3].sum()
rest_sum = terms[3:].sum()
rest_midpoint = 1 / (2 * 3.5**2)
hand_value = -y**2 * (first_three + rest_midpoint)
assert abs(hand_value - bloch) < 1e-3
assert abs(bloch + 0.20) < 0.01


# ---------- transport sum from the radial Schroedinger equation ----------
def squared_sines(eta, screen, waves, step=0.03):
    """Numerov ratios for u'' = [l(l+1)/r^2 + 2 eta exp(-r/screen)/r - 1] u.
    Lengths are in units of 1/k. Returns sin^2(delta_l - delta_{l+1})
    for l = 0 ... waves - 1."""
    ell = np.arange(waves + 1)
    centrifugal = ell * (ell + 1.0)
    last = int(12 * screen / step)

    def weight(i):
        r = i * step
        f = centrifugal / r**2 + 2 * eta * math.exp(-r / screen) / r - 1
        return step**2 / 12 * f

    ratio = np.full(len(ell), 1e300)
    for i in range(1, last + 1):
        t = weight(i)
        new = (2 + 10 * t) / (1 - t) - 1 / ratio
        # waves with l > 0 start at r = l * step, deep inside their barrier
        ratio = np.where(ell > i, 1e300, new) if i < len(ell) else new
    u_ratio = ratio * (1 - weight(last)) / (1 - weight(last + 1))
    ra, rb = last * step, (last + 1) * step
    sa, sb = ra * spherical_jn(ell, ra), rb * spherical_jn(ell, rb)
    ca, cb = -ra * spherical_yn(ell, ra), -rb * spherical_yn(ell, rb)
    delta = np.arctan((u_ratio * sa - sb) / (cb - u_ratio * ca))
    return np.sin(delta[:-1] - delta[1:])**2


def transport_number(eta, screen):
    sin2 = squared_sines(eta, screen, int(5 * screen) + 1)
    return np.sum(np.arange(1, len(sin2) + 1) * sin2) / eta**2


screen = 60.0
born = quad(lambda q: q**3 / (q**2 + screen**-2)**2, 0, 2,
            points=[1 / screen, 5 / screen], limit=200)[0]
weak = transport_number(-0.02, screen)
assert abs(weak - born) < 3e-3          # weak coupling reproduces Born
attract = transport_number(-y, screen)
repel = transport_number(y, screen)
transport_even = (attract + repel) / 2  # removes the odd effect of screening
bloch_numeric = transport_even - born
# remaining even effect of finite screening is of order 4 (y/screen)^2 L
assert abs(bloch_numeric - bloch) < 4e-3

# Single waves feel screening at relative order (n/screen)^2 ln(screen/n),
# so the unscreened Coulomb formula is tested with a longer screening length.
long_screen = 240.0
wave = np.arange(1, 6)
coulomb_sin2 = y**2 / (wave**2 + y**2)
mean_sin2 = (squared_sines(-y, long_screen, 5)
             + squared_sines(y, long_screen, 5)) / 2
assert np.allclose(mean_sin2, coulomb_sin2, rtol=5e-3, atol=0)

# ---------- stopping power in diamond ----------
density = 3.5          # g/cm3, rough
molar_mass = 12.011    # g/mol
mean_exc_eV = 80.0     # rough
atoms_nm3 = density / molar_mass * const.N_A * 1e-21
electrons_nm3 = 6 * atoms_nm3
coulomb_eVnm = const.e / (4 * math.pi * const.epsilon_0) * 1e9
prefactor = 4 * math.pi * coulomb_eVnm**2 * charge**2 * electrons_nm3 / mv2_eV
log_argument = 2 * mv2_eV / mean_exc_eV
bethe = math.log(log_argument)
cut_wave = mv2_eV / mean_exc_eV
distant_part = -y**2 * terms[n > cut_wave].sum()
assert abs(distant_part) < 0.05 * abs(bloch)


# ---------- Barkas size: classical bound electron, both ion signs ----------
def oscillator_transfer(b, kappa, sign):
    """Energy transfer / (m v^2); lengths in v/omega, times in 1/omega;
    kappa = z e^2 omega / (4 pi eps0 m v^3); sign +1 means attraction."""
    span = 20.0

    def motion(t, s):
        dx, dy = t - s[0], b - s[1]
        pull = sign * kappa / (dx * dx + dy * dy)**1.5
        return [s[2], s[3], -s[0] + pull * dx, -s[1] + pull * dy]

    def quasi_static(t):
        d2 = t * t + b * b
        g = sign * kappa
        return np.array([g * t / d2**1.5, g * b / d2**1.5,
                         g * (b * b - 2 * t * t) / d2**2.5,
                         -3 * g * b * t / d2**2.5])

    run = solve_ivp(motion, (-span, span), quasi_static(-span),
                    method="DOP853", rtol=1e-8, atol=1e-11)
    assert run.success
    return 0.5 * np.sum((run.y[:, -1] - quasi_static(span))**2)


small = 0.01
even_transfer = sum(oscillator_transfer(1.0, small, s) for s in (1, -1)) / 2
bohr_transfer = 2 * small**2 * (k0(1.0)**2 + k1(1.0)**2)
assert abs(even_transfer / bohr_transfer - 1) < 0.01

kappa = y * mean_exc_eV / mv2_eV
log_b = np.linspace(math.log(kappa / 10), math.log(5.0), 34)
classical = {}
for sign in (1, -1):
    values = np.array([math.exp(2 * q) * oscillator_transfer(math.exp(q), kappa, sign)
                       for q in log_b]) / (2 * kappa**2)
    classical[sign] = np.sum((values[1:] + values[:-1]) / 2 * np.diff(log_b))
barkas = (classical[1] - classical[-1]) / 2
classical_even = (classical[1] + classical[-1]) / 2
bohr_log = math.log(2 * math.exp(-np.euler_gamma) / kappa)
assert barkas > 0
# the Bohr logarithm omits higher even orders in kappa
assert abs(classical_even / bohr_log - 1) < 0.10


# ---------- shell-correction size: quantum oscillator, first order ----------
def oscillator_bethe(argument):
    m = np.arange(1, int(3 * argument) + 60, dtype=float)
    return 0.5 * exp1(1 / argument) + 0.5 * np.sum(
        gammaincc(m, (m + 1)**2 / argument) / m)


assert abs(oscillator_bethe(2000.0) - math.log(2000.0)) < 5e-3
shell = oscillator_bethe(log_argument) - bethe

# ---------- other neglected effects ----------
trial_charge = 1.9
bloch_trial = bloch_closed(trial_charge * const.alpha / beta)
stop_bethe = prefactor * bethe
stop_bloch = prefactor * (bethe + bloch)
stop_trial = prefactor * (trial_charge / charge)**2 * (bethe + bloch_trial)
relativistic = -math.log(1 - beta**2) - beta**2

print(f"Ion kinetic energy: {energy_MeV:.1f} MeV")
print(f"Ion charge number: {charge}")
print(f"Helium nucleus rest energy: {rest_MeV:.2f} MeV")
print(f"Lorentz factor gamma: {gamma:.7f}")
print(f"beta = v/c: {beta:.6f}")
print(f"Fine-structure constant: {const.alpha:.7f}")
print(f"Speed in units of alpha c: {beta / const.alpha:.3f}")
print(f"y = z alpha/beta: {y:.5f}")
print(f"y squared: {y**2:.5f}")
for i in range(3):
    print(f"Series term n={i + 1}: {terms[i]:.5f}")
print(f"Sum of first three terms: {first_three:.5f}")
print(f"Sum of all later terms: {rest_sum:.5f}")
print(f"Midpoint estimate of later terms: {rest_midpoint:.5f}")
print(f"Bloch correction, hand route: {hand_value:.4f}")
print(f"Bloch correction, digamma: {bloch:.5f}")
print(f"Bloch correction / z^2: {bloch / charge**2:.5f}")
print(f"Small-y estimate -zeta(3) y^2: {-zeta(3) * y**2:.4f}")
print(f"Screening length times k, transport sum: {screen:.0f}")
print(f"Transport L, attraction: {attract:.4f}")
print(f"Transport L, repulsion: {repel:.4f}")
print(f"Transport L, mean of both signs: {transport_even:.4f}")
print(f"Transport L, Born: {born:.4f}")
print(f"Bloch correction from phase shifts: {bloch_numeric:.4f}")
print(f"Screening length times k, single waves: {long_screen:.0f}")
for i in (0, 4):
    print(f"sin^2 for n={i + 1}, numerical mean: {mean_sin2[i]:.5f}")
    print(f"sin^2 for n={i + 1}, Coulomb formula: {coulomb_sin2[i]:.5f}")
print(f"Diamond density (rough): {density:.1f} g/cm3")
print(f"Mean excitation energy (rough): {mean_exc_eV:.0f} eV")
print(f"Electron density: {electrons_nm3:.0f} nm^-3")
print(f"m v^2 of an electron at ion speed: {mv2_eV:.1f} eV")
print(f"2 m v^2 / I: {log_argument:.2f}")
print(f"Bethe stopping number: {bethe:.4f}")
print(f"Bethe + Bloch stopping number: {bethe + bloch:.4f}")
print(f"Bloch / Bethe: {100 * bloch / bethe:.1f} %")
print(f"Stopping prefactor: {prefactor:.1f} eV/nm")
print(f"Stopping power, Bethe: {stop_bethe:.0f} eV/nm")
print(f"Stopping power, Bethe + Bloch: {stop_bloch:.0f} eV/nm")
print(f"Change due to Bloch term: {stop_bloch - stop_bethe:.0f} eV/nm")
print(f"Binding cut-off m v^2 / I: {cut_wave:.2f}")
print(f"Bloch part beyond the cut-off: {distant_part:.4f}")
print(f"Oscillator strength parameter kappa: {kappa:.4f}")
print(f"Classical L, attraction: {classical[1]:.3f}")
print(f"Classical L, repulsion: {classical[-1]:.3f}")
print(f"Classical L, mean of both signs: {classical_even:.3f}")
print(f"Bohr logarithm: {bohr_log:.3f}")
print(f"Barkas size (oscillator): {barkas:+.3f}")
print(f"Shell-correction size (oscillator): {shell:+.3f}")
print(f"Relativistic term: {relativistic:.1e}")
print(f"Trial mean charge: {trial_charge:.1f}")
print(f"Bloch correction at trial charge: {bloch_trial:.4f}")
print(f"Stopping power at trial charge: {stop_trial:.0f} eV/nm")
print("every check passed")
```

Printed output:

```
Ion kinetic energy: 2.0 MeV
Ion charge number: 2
Helium nucleus rest energy: 3727.38 MeV
Lorentz factor gamma: 1.0005366
beta = v/c: 0.032746
Fine-structure constant: 0.0072974
Speed in units of alpha c: 4.487
y = z alpha/beta: 0.44570
y squared: 0.19865
Series term n=1: 0.83427
Series term n=2: 0.11909
Series term n=3: 0.03624
Sum of first three terms: 0.98960
Sum of all later terms: 0.03971
Midpoint estimate of later terms: 0.04082
Bloch correction, hand route: -0.2047
Bloch correction, digamma: -0.20447
Bloch correction / z^2: -0.05112
Small-y estimate -zeta(3) y^2: -0.2388
Screening length times k, transport sum: 60
Transport L, attraction: 4.1358
Transport L, repulsion: 4.0329
Transport L, mean of both signs: 4.0843
Transport L, Born: 4.2876
Bloch correction from phase shifts: -0.2032
Screening length times k, single waves: 240
sin^2 for n=1, numerical mean: 0.16563
sin^2 for n=1, Coulomb formula: 0.16573
sin^2 for n=5, numerical mean: 0.00787
sin^2 for n=5, Coulomb formula: 0.00788
Diamond density (rough): 3.5 g/cm3
Mean excitation energy (rough): 80 eV
Electron density: 1053 nm^-3
m v^2 of an electron at ion speed: 547.9 eV
2 m v^2 / I: 13.70
Bethe stopping number: 2.6173
Bethe + Bloch stopping number: 2.4128
Bloch / Bethe: -7.8 %
Stopping prefactor: 200.3 eV/nm
Stopping power, Bethe: 524 eV/nm
Stopping power, Bethe + Bloch: 483 eV/nm
Change due to Bloch term: -41 eV/nm
Binding cut-off m v^2 / I: 6.85
Bloch part beyond the cut-off: -0.0023
Oscillator strength parameter kappa: 0.0651
Classical L, attraction: 3.410
Classical L, repulsion: 2.401
Classical L, mean of both signs: 2.905
Bohr logarithm: 2.848
Barkas size (oscillator): +0.505
Shell-correction size (oscillator): -0.308
Relativistic term: 5.8e-07
Trial mean charge: 1.9
Bloch correction at trial charge: -0.1871
Stopping power at trial charge: 439 eV/nm
every check passed
```
